# Correcting the silicon-hafnia conduction offset inferred through silica: a program that tests the result

```python
"""Silicon-hafnia conduction offset from two steps through silica.
Result under test: correction = direct offset - (Si->SiO2 + SiO2->HfO2)
= -0.2 eV, equivalent to an excess interface dipole p = eps0 * 0.2 V
pointing from silicon to hafnia. Energies are electron energies in eV,
lengths in nm, sheet charges in e/nm^2; positive steps go upward.
Material parameters are rough typical values, not computed properties.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import ai_zeros

e_over_eps0 = const.e / const.epsilon_0 * 1e9       # V nm
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
k_B = const.k / const.e                             # eV/K
hartree = const.physical_constants["Hartree energy in eV"][0]

# Given offsets and the required correction
step_si_silica = 3.1
step_silica_hafnia = -1.4
target = 1.5
transitive = step_si_silica + step_silica_hafnia
correction = target - transitive
potential_step = -correction                       # V, hafnia minus silicon
dipole = potential_step / e_over_eps0              # e nm per nm^2
separation = 0.2
sheet_charge = dipole / separation
lattice_si = 0.543
charge_per_atom = sheet_charge / (2 / lattice_si**2)

# Band edges from a numerical solution of Poisson's equation
x = np.linspace(0, 8, 16001)


def edge_profile(levels, boundaries, charges):
    """Bulk levels plus electron energy in smeared double layers."""
    width = 0.03
    density = np.zeros_like(x)
    bulk = np.full_like(x, levels[0])
    for i, (place, charge) in enumerate(zip(boundaries, charges)):
        bulk[x > place] = levels[i + 1]
        for sign in (-1, 1):
            centre = place + sign * separation / 2
            shape = np.exp(-(x - centre)**2 / (2 * width**2))
            density += sign * charge * shape / (width * np.sqrt(2 * np.pi))
    field = cumulative_trapezoid(e_over_eps0 * density, x, initial=0)
    potential = -cumulative_trapezoid(field, x, initial=0)
    return bulk - potential


def offset(levels, boundaries, charges):
    edge = edge_profile(levels, boundaries, charges)
    return edge[-1] - edge[0]


# The derived dipole must turn the transitive offset into the target.
corrected = offset([0, transitive], [4], [sheet_charge])
reversed_dipole = offset([0, transitive], [4], [-sheet_charge])
assert abs(corrected - target) < 1e-6
assert abs(reversed_dipole - target) > 0.3

# Bulk levels cancel; only the dipole mismatch survives.
q_ab, q_bc, q_ac = 0.04, -0.07, 0.09
for middle in (2.3, 4.1):
    ab = offset([0.3, middle], [4], [q_ab])
    bc = offset([middle, 1.9], [4], [q_bc])
    ac = offset([0.3, 1.9], [4], [q_ac])
    stack = offset([0.3, middle, 1.9], [2.5, 5.5], [q_ab, q_bc])
    mismatch = -e_over_eps0 * separation * (q_ac - q_ab - q_bc)
    assert abs(stack - ab - bc) < 1e-6
    assert abs(ac - stack - mismatch) < 1e-6

# Independent errors in three measured or calculated offsets
single_error = 0.1
combined_error = np.sqrt(3) * single_error
noise = np.random.default_rng(4).normal(0, single_error, (200000, 3))
sampled_error = np.std(noise[:, 0] - noise[:, 1] - noise[:, 2])
assert abs(sampled_error / combined_error - 1) < 0.01

# A rigid dipole shift also changes the valence offset.
gap_si, gap_hafnia = 1.1, 5.8
valence_before = gap_hafnia - gap_si - transitive
valence_after = gap_hafnia - gap_si - target
valence_shifted = -offset([0, -valence_before], [4], [sheet_charge])
assert abs(valence_shifted - valence_after) < 1e-6

# Thermal emission over the two barriers
temperature = 358.0
kT = k_B * temperature
thermal_ratio = np.exp(-correction / kT)


def supply_above(barrier):
    """Fermi-Dirac supply, Fermi level at the silicon band edge."""
    return quad(lambda u: np.log1p(np.exp(-barrier / kT - u)),
                0, 40, epsabs=0, epsrel=1e-9)[0]


supply_ratio = supply_above(target) / supply_above(transitive)
assert abs(supply_ratio / thermal_ratio - 1) < 1e-6

# Tunnelling through a tilted hafnia barrier
thickness = 3.0
field_mv_cm = 1.0
slope = field_mv_cm * 0.1                           # eV/nm
energy = 0.1
mass_hafnia, mass_si = 0.15, 0.92


def wkb_exponent(barrier, mass):
    start = barrier - energy
    end = start - slope * thickness
    return (4 / 3 * np.sqrt(mass / kinetic)
            * (start**1.5 - end**1.5) / slope)


def transmission(barrier, mass, slices=600):
    """Effective-mass Schrodinger equation, silicon-like electrodes."""
    h = thickness / slices
    k_left = np.sqrt(mass_si * energy / kinetic)
    k_right = np.sqrt(mass_si * (energy + slope * thickness) / kinetic)
    psi, flux = 1 + 0j, 1j * k_right / mass_si
    for i in reversed(range(slices)):
        height = barrier - slope * (i + 0.5) * h - energy
        kappa = np.sqrt(mass * height / kinetic)
        c, s = np.cosh(kappa * h), np.sinh(kappa * h)
        psi, flux = (psi * c - flux * mass / kappa * s,
                     flux * c - psi * kappa / mass * s)
    incoming = (psi + flux * mass_si / (1j * k_left)) / 2
    return k_right / k_left / abs(incoming)**2


def wkb_ratio(mass):
    return np.exp(wkb_exponent(transitive, mass)
                  - wkb_exponent(target, mass))


for barrier in (target, transitive):
    direct = quad(lambda z: 2 * np.sqrt(
        mass_hafnia * (barrier - energy - slope * z) / kinetic),
        0, thickness)[0]
    assert abs(direct / wkb_exponent(barrier, mass_hafnia) - 1) < 1e-8
trans_target = transmission(target, mass_hafnia)
trans_transitive = transmission(transitive, mass_hafnia)
tunnel_ratio = trans_target / trans_transitive
# WKB omits the barrier-dependent matching factors at both interfaces.
assert abs(tunnel_ratio / wkb_ratio(mass_hafnia) - 1) < 0.25
thermal_weight = np.exp(-(target - energy) / kT)
assert trans_target > 1e6 * thermal_weight
assert tunnel_ratio < thermal_ratio / 10

# Fields and potential drop with continuous normal displacement
eps_hafnia, eps_silica, eps_si = 20.0, 3.9, 11.7
field_silica = field_mv_cm * eps_hafnia / eps_silica
field_si = field_mv_cm * eps_hafnia / eps_si
silica_thickness = 1.0
silica_drop = field_silica * 0.1 * silica_thickness
break_hafnia, break_silica = 4.0, 10.0
assert field_mv_cm < break_hafnia and field_silica < break_silica

# Image-force lowering for the direct silicon-hafnia interface
eps_optical = 4.0
image_factor = (eps_si - eps_optical) / (eps_si + eps_optical)
image_strength = image_factor * e_over_eps0 / (16 * np.pi * eps_optical)
image_lowering = 2 * np.sqrt(image_strength * slope)
maximum = minimize_scalar(lambda z: slope * z + image_strength / z,
                          bounds=(0.01, 5), method="bounded")
assert abs(maximum.fun - image_lowering) < 1e-6

# Lowest level in a triangular silicon well, using full surface field
slope_si = field_si * 0.1
well_level = (-ai_zeros(1)[0][0]
              * (kinetic / mass_si * slope_si**2)**(1 / 3))
h = 0.005
z = h * np.arange(1, 2000)
hop = kinetic / mass_si / h**2
numeric_level = eigh_tridiagonal(
    2 * hop + slope_si * z, np.full(len(z) - 1, -hop),
    select="i", select_range=(0, 0), eigvals_only=True)[0]
assert abs(numeric_level / well_level - 1) < 1e-3

edge_drift_rate = 0.3                               # meV/K, rough scale
edge_drift = edge_drift_rate * (temperature - 300) / 1000


def show(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Step silicon to silica", step_si_silica, "eV", ".1f")
show("Step silica to hafnia", step_silica_hafnia, "eV", ".1f")
show("Transitive silicon-hafnia offset", transitive, "eV", ".1f")
show("Required silicon-hafnia offset", target, "eV", ".1f")
show("Correction", correction, "eV", ".1f")
show("Correction", correction / hartree, "hartree", ".5f")
show("Extra potential on hafnia side", potential_step, "V", ".1f")
show("Offset from Poisson profile", corrected, "eV", ".4f")
show("Offset with dipole reversed", reversed_dipole, "eV", ".4f")
show("Excess dipole per area", dipole, "e nm/nm^2", ".5f")
show("Assumed charge separation", separation, "nm", ".1f")
show("Charge per area", sheet_charge, "e/nm^2", ".4f")
show("Silicon lattice constant, rough", lattice_si, "nm")
show("Charge per Si(100) surface atom", charge_per_atom, "e", ".4f")
show("Assumed error of each offset", single_error, "eV", ".1f")
show("Combined error of correction", combined_error, "eV")
show("Sampled error of correction", sampled_error, "eV")
show("Silicon gap, rough", gap_si, "eV", ".1f")
show("Hafnia gap, rough", gap_hafnia, "eV", ".1f")
show("Valence offset before correction", valence_before, "eV", ".1f")
show("Valence offset after correction", valence_after, "eV", ".1f")
show("Temperature of use", temperature, "K", ".0f")
show("Thermal energy kT", kT, "eV", ".4f")
show("Thermal emission ratio, 1.5/1.7 eV barrier", thermal_ratio, "", ".0f")
show("Hafnia thickness", thickness, "nm", ".1f")
show("Hafnia field", field_mv_cm, "MV/cm", ".1f")
show("Electron energy above silicon edge", energy, "eV", ".1f")
show("Hafnia tunnelling mass, rough", mass_hafnia, "m_e", ".2f")
show("Silicon mass normal to surface, rough", mass_si, "m_e", ".2f")
show("Transmission, 1.5 eV barrier", trans_target, "", ".2e")
show("Transmission, 1.7 eV barrier", trans_transitive, "", ".2e")
show("Tunnelling ratio, Schrodinger", tunnel_ratio, "", ".2f")
show("Tunnelling ratio, WKB", wkb_ratio(mass_hafnia), "", ".2f")
show("WKB ratio, hafnia mass 0.10 m_e", wkb_ratio(0.10), "", ".2f")
show("WKB ratio, hafnia mass 0.20 m_e", wkb_ratio(0.20), "", ".2f")
show("Boltzmann weight at 1.5 eV barrier top", thermal_weight, "", ".1e")
show("Static permittivity of hafnia, rough", eps_hafnia, "", ".1f")
show("Static permittivity of silica, rough", eps_silica, "", ".1f")
show("Permittivity of silicon, rough", eps_si, "", ".1f")
show("Optical permittivity of hafnia, rough", eps_optical, "", ".1f")
show("Silica interlayer thickness", silica_thickness, "nm", ".1f")
show("Silica field", field_silica, "MV/cm", ".2f")
show("Silicon surface field", field_si, "MV/cm", ".2f")
show("Energy drop across silica", silica_drop, "eV")
show("Image-force lowering", image_lowering, "eV")
show("Surface-well level, upper estimate", well_level, "eV")
show("Assumed edge drift rate, rough", edge_drift_rate, "meV/K", ".1f")
show("Edge drift from 300 K", edge_drift, "eV")
show("Hafnia breakdown field, rough", break_hafnia, "MV/cm", ".0f")
show("Silica breakdown field, rough", break_silica, "MV/cm", ".0f")
print("all good")
```

Output:

```
Step silicon to silica: 3.1 eV
Step silica to hafnia: -1.4 eV
Transitive silicon-hafnia offset: 1.7 eV
Required silicon-hafnia offset: 1.5 eV
Correction: -0.2 eV
Correction: -0.00735 hartree
Extra potential on hafnia side: 0.2 V
Offset from Poisson profile: 1.5000 eV
Offset with dipole reversed: 1.9000 eV
Excess dipole per area: 0.01105 e nm/nm^2
Assumed charge separation: 0.2 nm
Charge per area: 0.0553 e/nm^2
Silicon lattice constant, rough: 0.543 nm
Charge per Si(100) surface atom: 0.0081 e
Assumed error of each offset: 0.1 eV
Combined error of correction: 0.173 eV
Sampled error of correction: 0.174 eV
Silicon gap, rough: 1.1 eV
Hafnia gap, rough: 5.8 eV
Valence offset before correction: 3.0 eV
Valence offset after correction: 3.2 eV
Temperature of use: 358 K
Thermal energy kT: 0.0309 eV
Thermal emission ratio, 1.5/1.7 eV barrier: 654
Hafnia thickness: 3.0 nm
Hafnia field: 1.0 MV/cm
Electron energy above silicon edge: 0.1 eV
Hafnia tunnelling mass, rough: 0.15 m_e
Silicon mass normal to surface, rough: 0.92 m_e
Transmission, 1.5 eV barrier: 6.54e-07
Transmission, 1.7 eV barrier: 2.04e-07
Tunnelling ratio, Schrodinger: 3.21
Tunnelling ratio, WKB: 2.79
WKB ratio, hafnia mass 0.10 m_e: 2.31
WKB ratio, hafnia mass 0.20 m_e: 3.27
Boltzmann weight at 1.5 eV barrier top: 2.0e-20
Static permittivity of hafnia, rough: 20.0
Static permittivity of silica, rough: 3.9
Permittivity of silicon, rough: 11.7
Optical permittivity of hafnia, rough: 4.0
Silica interlayer thickness: 1.0 nm
Silica field: 5.13 MV/cm
Silicon surface field: 1.71 MV/cm
Energy drop across silica: 0.513 eV
Image-force lowering: 0.133 eV
Surface-well level, upper estimate: 0.249 eV
Assumed edge drift rate, rough: 0.3 meV/K
Edge drift from 300 K: 0.017 eV
Hafnia breakdown field, rough: 4 MV/cm
Silica breakdown field, rough: 10 MV/cm
all good
```
